\section*{Package resistance as a function of the cooling coefficient}

I take a package that fills a bounded connected region $\Omega$ with Lipschitz boundary. Its conductivity $k(\mathbf r)$ lies between two positive bounds and does not depend on temperature. A part $\Gamma$ of the boundary, of area $A$, loses heat to ambient at $T_a$ with a uniform coefficient $h>0$; the rest of the boundary is adiabatic apart from any heat source on it. The steady power $P$ is spread with a fixed density $q$, in the volume or on the adiabatic part, normalised to $\int q=1$. I write $\langle v\rangle=\int q\,v$ for the source-weighted mean and define
\begin{equation}
R_{JA}(h)=\langle\theta\rangle,\qquad \theta=\frac{T-T_a}{P}.
\end{equation}

\subsection*{Problem 1. Split off the isothermal surface}

Let $u$ be the solution $\theta$ when $\Gamma$ is held at ambient, and let $g=-k\,\partial_n u$ be its outward flux density on $\Gamma$, assumed square integrable. Express $R_{JA}$ through $R_\infty=\langle u\rangle$, $g$ and the remainder $w=\theta-u$.

\textbf{Solution.} I multiply the heat equation by a test function $v$ and integrate by parts. For all $v$ with finite $\int_\Omega|\nabla v|^2dV$,
\begin{equation}
\int_\Omega k\nabla\theta\cdot\nabla v\,dV+h\int_\Gamma\theta v\,dS=\langle v\rangle .
\end{equation}
The same step for $u$ gives
\begin{equation}
\int_\Omega k\nabla u\cdot\nabla v\,dV+\int_\Gamma g v\,dS=\langle v\rangle. \tag{a}
\end{equation}
Since $u=0$ on $\Gamma$, $\theta=w$ there, and subtraction leaves
\begin{equation}
\int_\Omega k\nabla w\cdot\nabla v\,dV+h\int_\Gamma w v\,dS=\int_\Gamma g v\,dS. \tag{b}
\end{equation}
With $v=u$, (b) gives $\int_\Omega k\nabla w\cdot\nabla u\,dV=0$. With $v=w$, (a) then gives $\langle w\rangle=\int_\Gamma g w\,dS$. Hence
\begin{equation}
R_{JA}(h)=R_\infty+\int_\Gamma g\,w\,dS. \tag{c}
\end{equation}
Setting $v=1$ in (a) gives $\int_\Gamma g\,dS=1$: all the heat leaves through $\Gamma$.

\subsection*{Problem 2. Expand in Steklov modes}

The Steklov modes $\phi_n$ carry no source inside $\Omega$ or on the adiabatic part, and satisfy $k\,\partial_n\phi_n=s_n\phi_n$ on $\Gamma$. With the conductivity kept in this condition, $s_n$ has the unit of $h$. Find $R_{JA}(h)$ in terms of them.

\textbf{Solution.} In weak form the modes obey
\begin{equation}
\int_\Omega k\nabla\phi_n\cdot\nabla v\,dV=s_n\int_\Gamma\phi_n v\,dS. \tag{d}
\end{equation}
The spectral theorem for compact self-adjoint operators supplies a set that is complete on $\Gamma$ and that I normalise to $\int_\Gamma\phi_m\phi_n\,dS=\delta_{mn}$. Putting $v=\phi_n$ in (d) shows $s_n\ge0$. A zero eigenvalue requires $\nabla\phi=0$, so on a connected body it belongs to the constant $\phi_0=A^{-1/2}$, and $s_n>0$ for $n\ge1$.

I set $b_n=\int_\Gamma g\phi_n\,dS$ and $w_n=\int_\Gamma w\phi_n\,dS$. With $v=\phi_n$, (b) and (d) give $(s_n+h)w_n=b_n$. Parseval's theorem turns (c) into $R_\infty+\sum_n b_nw_n$. From $\int_\Gamma g\,dS=1$ I have $b_0=A^{-1/2}$, so
\begin{equation}
\boxed{R_{JA}(h)=R_\infty+\frac1{hA}+\sum_{n\ge1}\frac{b_n^2}{h+s_n}} \tag{e}
\end{equation}
There is a second way to get $b_n$. With $v=\phi_n$ in (a), the volume term equals $s_n\int_\Gamma\phi_n u\,dS=0$, hence $b_n=\langle\phi_n\rangle$: the coefficient is the source-weighted mean of the mode.

\subsection*{Problem 3. When is the internal resistance constant?}

Define $R_{\rm int}(h)=R_{JA}(h)-1/(hA)$. Show that it never increases with $h$, and find when it is constant.

\textbf{Solution.} Parseval's theorem gives
\begin{equation}
\sum_{n\ge1}b_n^2=\int_\Gamma g^2\,dS-\frac1A=\int_\Gamma\Bigl(g-\frac1A\Bigr)^2dS, \tag{f}
\end{equation}
which is finite. I order the positive eigenvalues so that $s_1$ is the smallest. The differentiated terms are bounded by $b_n^2/s_1^2$, so the series may be differentiated term by term:
\begin{equation}
\frac{dR_{\rm int}}{dh}=-\sum_{n\ge1}\frac{b_n^2}{(h+s_n)^2}\le0 .
\end{equation}
If one $b_n$ with $n\ge1$ differs from zero, the inequality is strict at each $h$, and no constant reproduces $R_{\rm int}$ on any interval of $h$. If all of them vanish, $R_{\rm int}=R_\infty$. By (f) this happens exactly when the isothermal surface receives the uniform flux $g=1/A$. The limits are
\begin{equation}
R_{\rm int}(0^+)=R_\infty+\sum_{n\ge1}\frac{b_n^2}{s_n},\qquad R_{\rm int}(\infty)=R_\infty .
\end{equation}

\subsection*{Problem 4. A network I can solve by hand}

A source node feeds two cooled patches, each of area $a$, through conductances $G_1$ and $G_2$. Verify (e).

\textbf{Solution.} I replace the volume integral by $\sum_iG_i(u_J-u_i)(v_J-v_i)$ and the surface integrals by sums with weight $a$; the algebra above is unchanged. The non-constant mode has patch values $\pm(2a)^{-1/2}$. The two conductances lie in series between the patches, so
\begin{equation}
s_1=\frac{2G_1G_2}{a(G_1+G_2)} .
\end{equation}
With both patches at ambient they receive the fractions $G_i/(G_1+G_2)$ of the power, which gives
\begin{equation}
b_1^2=\frac{(G_1-G_2)^2}{2a(G_1+G_2)^2},\qquad R_\infty=\frac1{G_1+G_2}.
\end{equation}
Adding the two branches directly, I get
\begin{equation}
\left[\frac{haG_1}{ha+G_1}+\frac{haG_2}{ha+G_2}\right]^{-1}
=\frac1{G_1+G_2}+\frac1{2ha}+\frac{b_1^2}{h+s_1}.
\end{equation}
The internal resistance is constant for $G_1=G_2$, the case of equal fluxes.

\subsection*{Problem 5. Small source on a square base}

A homogeneous base occupies $|x|,|y|<L/2$, $0<z<t$, and is cooled at $z=0$. Heat enters uniformly over the centred square $|x|,|y|<d/2$ at $z=t$. Find $s_n$, $b_n$ and $R_\infty$.

\textbf{Solution.} Modes odd in $x$ or $y$ have zero mean over the footprint and drop out. The even ones carry two indices $m,n\ge0$:
\begin{equation}
\phi_{mn}=\frac{\sqrt{\epsilon_m\epsilon_n}}{L}\cos\frac{2\pi mx}{L}\cos\frac{2\pi ny}{L}\,
\frac{\cosh\lambda(t-z)}{\cosh\lambda t},\qquad
\lambda=\frac{2\pi}{L}\sqrt{m^2+n^2},
\end{equation}
with $\epsilon_0=1$ and $\epsilon_m=2$ for $m\ge1$. The outward normal at $z=0$ points along $-z$, so
\begin{equation}
s_{mn}=k\lambda\tanh\lambda t .
\end{equation}
The footprint mean of $\cos(2\pi mx/L)$ is $S_m=\sin(\pi md/L)/(\pi md/L)$, with $S_0=1$. Therefore
\begin{equation}
b_{mn}^2=\frac{c_{mn}^2}{\cosh^2\lambda t},\qquad c_{mn}^2=\frac{\epsilon_m\epsilon_nS_m^2S_n^2}{L^2}.
\end{equation}
For $R_\infty$ I expand the entering flux in the same cosines. A mode that vanishes at $z=0$ and carries unit flux at $z=t$ is $\sinh\lambda z/(k\lambda\cosh\lambda t)$; the uniform part gives $z/k$. Thus
\begin{equation}
R_\infty^{\rm base}=\frac{t}{kL^2}+\sum_{(m,n)\ne(0,0)}c_{mn}^2\,\frac{\tanh\lambda t}{k\lambda}. \tag{g}
\end{equation}
As a check I solve one mode directly at finite $h$. The profile $k\lambda\cosh\lambda z+h\sinh\lambda z$ meets the cooling condition at $z=0$, and its ratio of temperature to entering flux at $z=t$ is
\begin{equation}
\frac{k\lambda+h\tanh\lambda t}{k\lambda\,(h+k\lambda\tanh\lambda t)}
=\frac{\tanh\lambda t}{k\lambda}+\frac{1}{\cosh^2\lambda t\,(h+k\lambda\tanh\lambda t)} .
\end{equation}
The right side is the contribution to (g) plus the Steklov term, each divided by $c_{mn}^2$.

\subsection*{Problem 6. Bare silicon die on a heat-sink base}

A bare silicon die of side 10~mm and thickness 0.5~mm sits centred on a metal base of side 60~mm and thickness 3~mm. Power enters uniformly at the die face away from the base. How does the internal resistance change when $h$ rises from 500 to 10000~W\,m$^{-2}$\,K$^{-1}$?

\textbf{Solution.} For silicon I use the compiled conductivity 130~W\,m$^{-1}$\,K$^{-1}$ (Ioffe Institute). The base is a model metal, standing in for copper, with an assumed conductivity $k=$ 400~W\,m$^{-1}$\,K$^{-1}$, so the results below are the model's. The die covers 2.8\,\% of the base.

I close the model with three premises: the die side walls are adiabatic, the flux into the base is uniform over the footprint, and the mean temperatures of die and base agree at the contact. The full power crosses each horizontal section of the die, so the section mean falls by $Pt_d/(k_{\rm Si}d^2)$ over the die thickness $t_d$. This adds a constant to (g):
\begin{equation}
R_\infty=\frac{t_d}{k_{\rm Si}d^2}+R_\infty^{\rm base}.
\end{equation}
The die term is 0.0385~K/W, and the sum is $R_\infty=$ 0.0919~K/W.

I sum the modes up to $m,n=M=$ 60. To bound the omitted part of (g), I use $\tanh\lambda t\le1$, $S_m^2\le(L/\pi md)^2$, $\sum_n\epsilon_nS_n^2=L/d$ and $\sum_{m>M}m^{-3}<1/(2M^2)$:
\begin{equation}
\delta R_\infty<\frac{(L/d)^3}{\pi^3kLM^2}.
\end{equation}
This bound equals 0.088\,\% of $R_\infty$. Each omitted Steklov term is at most $1/\sinh^2\lambda t$ times its partner in (g). Here $\sinh(2\pi Mt/L)>1$, so the omitted Steklov sum obeys the same bound.

\begin{center}
\begin{tabular}{cccc}
$h$ (W\,m$^{-2}$\,K$^{-1}$) & $1/(hA)$ (K/W) & $R_{\rm int}$ (K/W) & $R_{JA}$ (K/W)\\ \hline
500 & 0.556 & 0.230 & 0.786\\
2000 & 0.139 & 0.221 & 0.360\\
10000 & 0.0278 & 0.188 & 0.216
\end{tabular}
\end{center}

The internal resistance falls down the table. Its limits are 0.234~K/W for $h\to0$ and $R_\infty$ for $h\to\infty$.

Suppose I fix a constant internal resistance from the first row and use it in the last. At 100~W the predicted mean junction temperature is then too high by
\begin{equation}
\Delta T=P\,\bigl[R_{\rm int}(h_1)-R_{\rm int}(h_3)\bigr],
\end{equation}
where $h_1$ and $h_3$ are the first and last table values. This is 4.24~K, or 19.6\,\% of the temperature rise that (e) gives. The die term cancels in $\Delta T$; the difference comes from the Steklov sum, through the non-uniform flux that the small footprint sends to the cooled face.